\section*{Decay length of an exponentially localized state from its squared density}

\section*{Problem}

A particle in one dimension has the wavefunction
\begin{equation}
\psi(x)=A\,e^{-|x|/L},\qquad L>0,\qquad -\infty<x<\infty .
\label{eq:psi}
\end{equation}
The length $L$ describes the decay of the amplitude. Let $\rho(x)$ be the density $|\psi|^2$ normalized to unit integral, and define
\begin{equation}
P=\int_{-\infty}^{\infty}\rho(x)^2\,dx .
\label{eq:P}
\end{equation}

\begin{enumerate}
\item[(a)] Show that $P=1/(2L)$, and say what the length $1/P$ means.
\item[(b)] Unnormalized values $\psi_j$ are known at points with spacing $h$. Write an estimate of $L$ that needs only these values. Find its error for the wavefunction \eqref{eq:psi} when the peak lies a fraction $s$ of a cell to the right of a grid point, $0\le s\le 1$.
\item[(c)] Find the error made when the data cover only $|x|<W$.
\item[(d)] An electron is bound to a thin defect-rich sheet in the middle of a 10 nm film of HfO$_2$. The sheet is parallel to the film surfaces and laterally uniform. Take the rough values $m=0.2$ electron masses for the effective mass and $E_b=0.3$ eV for the binding energy. A numerical solution of the Schr\"odinger equation, sampled at 25 points with $h=0.4$ nm and with the peak on a grid point, gives
\begin{center}
\begin{tabular}{c|cccccc}
$x$ (nm) & 0.0 & 0.4 & 0.8 & 1.2 & 1.6 & 2.0\\ \hline
$\psi/\psi(0)$ & 1.00000 & 0.60535 & 0.36644 & 0.22181 & 0.13426 & 0.08125
\end{tabular}
\end{center}
The sums over all 25 samples are $\sum\psi_j^2=2.15664$ and $\sum\psi_j^4=1.31022$. Recover $L$ from these data and compare it with the value that follows from $E_b$.
\item[(e)] Examine how far the result can be trusted when the sheet has a finite thickness, when a field is applied, when the density has atomic-scale structure, and when the trap is a point instead of a sheet.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The integral and its meaning}

The density is even in $x$, so its integral is twice the integral over $x>0$:
\begin{equation}
\int_{-\infty}^{\infty}|\psi|^2dx
=2|A|^2\int_0^\infty e^{-2x/L}dx
=2|A|^2\,\frac{L}{2}=|A|^2L .
\end{equation}
Normalization requires $|A|^2=1/L$, and therefore
\begin{equation}
\rho(x)=\frac1L\,e^{-2|x|/L}.
\label{eq:rho}
\end{equation}
Squaring the density doubles the exponent once more:
\begin{equation}
P=\frac{2}{L^2}\int_0^\infty e^{-4x/L}dx
=\frac{2}{L^2}\,\frac{L}{4}=\frac{1}{2L}.
\label{eq:result}
\end{equation}
This is the required result. Since $\rho$ is an inverse length, $\rho^2dx$ is one too, as $1/(2L)$ must be.

A uniform density $1/w$ on an interval of width $w$ has $P=w(1/w)^2=1/w$. Thus $1/P$ is the width of the uniform distribution with the same $P$. Here $1/P=2L$, the width of the interval $|x|<L$, which holds the fraction
\begin{equation}
\frac{2}{L}\int_0^L e^{-2x/L}dx=1-e^{-2}=0.865
\end{equation}
of the density.

The comparison also shows a limit of the method. A uniform density of width $2L$ has the same $P$ as the exponential, yet it has no exponential tail. The inversion $L=1/(2P)$ gives a decay length only if the shape \eqref{eq:psi} is known or has been checked separately. The convention for $L$ matters as well: if the density is written as $e^{-|x|/\ell}$, then $\ell=L/2$ and $P=1/(4\ell)$.

\subsection*{(b) Estimate from grid data}

Replace each integral by a sum times $h$. The normalized density at point $j$ is $|\psi_j|^2/(h\sum_i|\psi_i|^2)$, so
\begin{equation}
P_h=h\sum_j\frac{|\psi_j|^4}{\left(h\sum_i|\psi_i|^2\right)^2}
=\frac{\sum_j|\psi_j|^4}{h\left(\sum_j|\psi_j|^2\right)^2},
\qquad L_h=\frac{1}{2P_h}.
\label{eq:grid}
\end{equation}
Multiplying all $\psi_j$ by a constant changes numerator and denominator by the same factor, so no prior normalization is needed.

To find the error, put the grid points at $jh$ and the peak at $sh$. Both sums have the form
\begin{equation}
S(a)=\sum_{j=-\infty}^{\infty}e^{-a|j-s|},
\end{equation}
with $a=2h/L$ for the density and $a=4h/L$ for its square. The points $j\le0$ and $j\ge1$ form two geometric series:
\begin{align}
S(a)&=\frac{e^{-as}+e^{-a(1-s)}}{1-e^{-a}}\nonumber\\
&=\frac{e^{a(1/2-s)}+e^{-a(1/2-s)}}{e^{a/2}-e^{-a/2}}
=\frac{\cosh[a(1/2-s)]}{\sinh(a/2)} .
\end{align}
The second line follows on multiplying numerator and denominator by $e^{a/2}$. Define
\begin{equation}
u=\frac hL,\qquad w=u(1-2s).
\end{equation}
The two sums are then $\cosh w/\sinh u$ and $\cosh 2w/\sinh 2u$, and
\begin{align}
P_h&=\frac1h\,\frac{\cosh2w}{\sinh2u}\,\frac{\sinh^2u}{\cosh^2w}\nonumber\\
&=\frac{1}{2h}\,\frac{\sinh u}{\cosh u}\,
\frac{\cosh^2w+\sinh^2w}{\cosh^2w}
=\frac{\tanh u\,(1+\tanh^2w)}{2h}.
\label{eq:Ph}
\end{align}
Here $\sinh2u=2\sinh u\cosh u$ and $\cosh2w=\cosh^2w+\sinh^2w$ were used. Consequently
\begin{equation}
L_h=\frac{h}{\tanh u\,(1+\tanh^2w)} .
\label{eq:Lh}
\end{equation}

For a fine grid, $\tanh u\simeq u(1-u^2/3)$ and $\tanh^2w\simeq w^2$. To second order in $u$,
\begin{equation}
\frac{L_h}{L}-1\simeq\frac{u^2}{3}-w^2
=u^2\left[\frac13-(1-2s)^2\right].
\label{eq:error}
\end{equation}
At this order the relative error runs from $-2u^2/3$, with the peak on a grid point, to $+u^2/3$, with the peak midway between two points.

The negative sign for a peak on a grid point can be traced to the two sums. With $s=0$, the sum for the norm is too large by the factor $u\coth u\simeq1+u^2/3$. The sum for the squared density is too large by $2u\coth2u\simeq1+4u^2/3$, because the squared density falls twice as fast. Since $P_h$ contains the second factor divided by the square of the first, it is too large by $1+4u^2/3-2u^2/3=1+2u^2/3$, and $L_h$ is too small by the same relative amount.

In the opposite limit, $h\gg L$, a state centred on a grid point occupies one sample. Equation \eqref{eq:Lh} then gives $L_h\to h/2$, a number fixed by the grid and not by the state.

If the peak is known to lie on a grid point, the spacing error can be removed. Put $t=\tanh(h/L)$. With $s=0$, $w=u$ and Eq. \eqref{eq:Ph} becomes
\begin{equation}
t+t^3=2hP_h,\qquad L=\frac{h}{\operatorname{artanh}t}.
\label{eq:correct}
\end{equation}
The left side of the first equation rises steadily from 0 to 2 as $t$ goes from 0 to 1. From Eq. \eqref{eq:grid}, $hP_h=\sum|\psi_j|^4/(\sum|\psi_j|^2)^2$, which lies between 0 and 1 when more than one sample is nonzero. There is therefore one root in the required interval.

If $s$ is unknown, the slope of the logarithm is a safer route. On one side of the peak,
\begin{equation}
\ln|\psi(x)|=\text{constant}-\frac{|x|}{L},
\label{eq:slope}
\end{equation}
so two samples at distances $x_1<x_2$ from the peak, on the same side, give
\begin{equation}
L=\frac{x_2-x_1}{\ln|\psi(x_1)/\psi(x_2)|}.
\label{eq:two}
\end{equation}
Only the difference of the positions enters, so the position of the peak within its cell drops out. A plot of $\ln|\psi|$ also shows whether the decay is exponential, which $P$ cannot do.

\subsection*{(c) A finite window}

Let the data be continuous but restricted to $|x|<W$, and put $q=e^{-2W/L}$. The two integrals, without the prefactor $A$, are
\begin{align}
N_W&=2\int_0^We^{-2x/L}dx=L(1-q),\\
I_W&=2\int_0^We^{-4x/L}dx=\frac L2(1-q^2).
\end{align}
Since $1-q^2=(1-q)(1+q)$,
\begin{equation}
P_W=\frac{I_W}{N_W^2}=\frac{1}{2L}\,\frac{1+q}{1-q},
\qquad
\frac{1}{2P_W}=L\,\frac{1-q}{1+q}=L\tanh\frac WL .
\label{eq:window}
\end{equation}
A short window makes $L$ look too small. For $W\ll L$ the estimate tends to $W$ and measures the window instead of the state. For $W\gg L$ the relative deficit is about $2e^{-2W/L}$, which falls to 1\% at $W\simeq2.65L$.

\subsection*{(d) The electron in the film}

First find the value of $L$ that the binding energy implies. Measure energy from the band edge, take the electron to have no lateral momentum, and represent the thin sheet by a potential $-\alpha\delta(x)$. With $C=\hbar^2/(2m)$, the equation for the bound state is
\begin{equation}
-C\psi''-\alpha\,\delta(x)\psi=-E_b\psi .
\label{eq:sch}
\end{equation}
Away from the sheet $\psi''=(E_b/C)\psi$. If the walls are far away, the growing exponential is excluded by normalization, which leaves Eq. \eqref{eq:psi} with
\begin{equation}
L=\sqrt{\frac{C}{E_b}}=\frac{\hbar}{\sqrt{2mE_b}} .
\label{eq:LE}
\end{equation}
Integrating Eq. \eqref{eq:sch} across the sheet gives $-C[\psi'(0^+)-\psi'(0^-)]=\alpha\psi(0)$. The slopes are $-\psi(0)/L$ and $+\psi(0)/L$, so $\alpha=2C/L$. For the given mass $C=0.1905$ eV\,nm$^2$, and
\begin{equation}
L=\sqrt{\frac{0.1905}{0.3}}\ \text{nm}=0.797\ \text{nm},
\qquad \alpha=\frac{2(0.1905)}{0.797}=0.478\ \text{eV\,nm}.
\end{equation}

The data were obtained by solving Eq. \eqref{eq:sch} with this $\alpha$ on a grid of spacing 0.01 nm, with hard walls at $x=\pm5$ nm. The lowest energy came out as $-0.29998$ eV, so the discretized sheet binds with the intended energy. The last digit of the data depends on this spacing: at 0.005 nm the energy is $-0.29999$ eV, the samples move by at most one unit in the fifth decimal and the sums become 2.15661 and 1.31020, which leaves the three-digit values of $L$ below unchanged. The samples in the problem are every fortieth value of that solution.

The plain estimate \eqref{eq:grid} gives
\begin{equation}
P_h=\frac{1.31022}{0.4\,(2.15664)^2}=0.7043\ \text{nm}^{-1},
\qquad L_h=\frac{1}{2(0.7043)}=0.710\ \text{nm}.
\end{equation}
This is 10.9\% below the value from $E_b$. The grid is coarse, with $u=0.4/0.797=0.50$, and the leading term $-2u^2/3$ predicts $-16.8\%$. The full expression \eqref{eq:Lh} accounts for the difference: with $\tanh u=0.464$ it gives
\begin{equation}
\frac{L_h}{L}=\frac{0.502}{0.464\,(1+0.464^2)}=0.89 .
\end{equation}
At this spacing the leading term gives the sign and rough size of the error, but is not accurate enough to correct it.

The correction \eqref{eq:correct} uses the grid data alone:
\begin{equation}
t+t^3=2(0.4)(0.70425)=0.5634
\quad\Longrightarrow\quad t=0.4637,
\end{equation}
\begin{equation}
L=\frac{0.4}{\operatorname{artanh}(0.4637)}\ \text{nm}
=\frac{0.4}{0.5020}\ \text{nm}=0.797\ \text{nm}.
\end{equation}
The spacing error has been removed to the three digits kept. The samples at 0.4 and 2.0 nm give the same value through Eq. \eqref{eq:two}:
\begin{equation}
L=\frac{1.6\ \text{nm}}{\ln(0.60535/0.08125)}
=\frac{1.6\ \text{nm}}{2.008}=0.797\ \text{nm}.
\end{equation}
The agreement supports the exponential shape that the first method assumes.

The window is no concern here. For $W=5$ nm, Eq. \eqref{eq:window} gives a relative deficit of $7\times10^{-6}$ from cutting off the exponential. The hard walls also change the state slightly, and the total reduction of $1/(2P)$ is about $1.4\times10^{-4}$, still too small to affect the three digits kept. In a film only 2 nm thick, $W/L$ would be about 1.3, and the walls would change the state itself.

\subsection*{(e) Where the inversion fails}

\paragraph{Finite thickness.} Replace the delta potential by a square well of thickness $d=0.3$ nm, and hold the outer decay length fixed at 0.797 nm. Inside, the even solution is $\cos kx$. Matching $\psi'/\psi$ at $x=d/2$ gives
\begin{equation}
k\tan\frac{kd}{2}=\frac1L .
\end{equation}
The required well depth, $Ck^2+E_b$, is 1.80 eV. The cusp is now replaced by a rounded top, and integrating the resulting density gives $1/(2P)=0.824$ nm, which is 3.4\% above the true decay length. The 3.4\% refers to the continuous density. The correction \eqref{eq:correct} assumes a cusp, and applied to this state sampled at $h=0.4$ nm it overshoots to 0.878 nm, 10\% above $L$. The slope of $\ln|\psi|$ outside the well still gives $L$, and its disagreement with the corrected value reveals the rounded top.

\paragraph{Electric field.} A field of 0.1 MV/cm changes the electron's potential energy by 8 meV over one decay length. This is small beside 0.3 eV, and the solution with the field included raises $1/(2P)$ by 0.07\% relative to zero field. The slope on one side is more sensitive, because it changes at first order in the field: the samples at 0.4 and 2.0 nm in Eq. \eqref{eq:two} give 0.819 nm on the low side and 0.776 nm on the high side.

At $F=1$ MV/cm, or 0.1 V/nm, the change over $L$ is 80 meV. More seriously, the potential energy on the low side falls to the level of the bound state at $E_b/(eF)=3$ nm, which is inside the half-film. The semiclassical exponent for tunnelling to that point is
\begin{equation}
2\int_0^{E_b/eF}\sqrt{\frac{E_b-eFx}{C}}\,dx
=\frac{4E_b^{3/2}}{3eF\sqrt C}=5.0 ,
\end{equation}
and the barrier factor is $e^{-5.0}\simeq0.007$. In a uniform field of this size without walls the state becomes a resonance about 3 meV wide, with a lifetime near 0.2 ps. If the film ends at an electrode with empty states at this energy, the electron can leak out through the barrier, and the isolated, normalized bound state assumed in part (a) is no longer a complete description. The hard walls of part (d) offer no such outlet: with them every state stays normalized, although the field distorts it. At 1 MV/cm $1/(2P)$ rises by 15\% and Eq. \eqref{eq:two} gives 1.28 and 0.64 nm on the low and high sides; at 2 MV/cm the lowest state lies at the wall instead of the sheet.

\paragraph{Atomic-scale structure.} The effective-mass wavefunction is a smooth envelope. A density resolved on the atomic scale also varies within each cell. As a simple model, multiply $e^{-2|x|/L}$ by $1+c\cos(2\pi x/a)$. If $a\ll L$, the envelope hardly changes over one period and the factor can be averaged. Its mean is 1, and the mean of its square is $1+c^2/2$, so
\begin{equation}
P\simeq\frac{1}{2L}\left(1+\frac{c^2}{2}\right),\qquad a\ll L .
\label{eq:mod}
\end{equation}
For $c=1$ the factor describes a standing wave, and $1/(2P)$ is only $2L/3$ although the envelope still decays with length $L$.

For the film take $c=0.5$ as an illustrative contrast and $a=0.5$ nm, roughly the size of a unit cell. This period is not short compared with $L$, so the phase matters. The value of $1/(2P)$ is 0.653 nm if the modulation has a maximum at the sheet and 0.773 nm if it has a minimum there, which is 18\% and 3\% below $L$. Samples taken one period apart on the same side of the peak avoid the problem: the modulation factor is the same at each of them and cancels in Eq. \eqref{eq:two}, provided it is not zero there.

The same caution applies to states localized by disorder. Their density can fluctuate strongly under a decaying envelope, and $1/(2P)$ is then a measure of participation that need not equal the decay length of the tail.

\paragraph{A point trap.} Suppose the trap is a point of zero range, with amplitude $e^{-r/L}/r$ in three dimensions, and the density is integrated over planes of constant $x$. Let $b$ be the distance from the $x$ axis. Since $r^2=x^2+b^2$, $b\,db=r\,dr$ at fixed $x$, and
\begin{equation}
2\pi\int_0^\infty\frac{e^{-2r/L}}{r^2}\,b\,db
=2\pi\int_{|x|}^\infty\frac{e^{-2r/L}}{r}\,dr
=2\pi E_1\!\left(\frac{2|x|}{L}\right),
\end{equation}
where $E_1(z)=\int_z^\infty e^{-y}y^{-1}dy$. Exchanging the order of integration gives $\int_0^\infty E_1dz=\int_0^\infty e^{-y}dy=1$, so the normalized plane density is $E_1(2|x|/L)/L$. Integration by parts, with $E_1'=-e^{-z}/z$ and vanishing boundary terms, gives
\begin{align}
\int_0^\infty E_1^2\,dz&=2\int_0^\infty E_1(z)e^{-z}dz\nonumber\\
&=2\int_0^\infty\frac{e^{-y}-e^{-2y}}{y}\,dy=2\ln2 .
\end{align}
Therefore
\begin{equation}
P=\frac{2}{L^2}\,\frac L2\,(2\ln2)=\frac{2\ln2}{L},
\qquad \frac{1}{2P}=\frac{L}{4\ln2}=0.36\,L .
\end{equation}
For $L=0.797$ nm the one-dimensional formula would return 0.287 nm. Of the effects sized here, this is the largest.

The factor 0.36 belongs to the zero-range trap. A Coulomb centre with amplitude $e^{-r/L}$ has the plane density $(1+2|x|/L)\,e^{-2|x|/L}/(2L)$, which gives $P=5/(16L)$ and $1/(2P)=1.6\,L$. The error then has the opposite sign, so the correction for a point trap depends on the form of its potential.

\paragraph{The model beside real HfO$_2$.} Films near 10 nm thick are used in ferroelectric and resistive memory devices, while the HfO$_2$ layers in logic transistors are much thinner. The mass and binding energy above are rough inputs. At fixed binding energy $L\propto m^{-1/2}$, so halving or doubling the mass gives 1.13 or 0.56 nm. A mass of one electron mass gives 0.36 nm, a deeper level with $E_b=1.2$ eV at $m=0.2$ gives 0.40 nm, and both together give 0.18 nm. Such lengths are comparable with a unit cell or smaller, where the effective-mass description is marginal or fails. An isolated oxygen vacancy is closer to a point trap than to the uniform sheet, and if it is charged its potential also has a Coulomb tail. In addition, ferroelectric switching needs fields of the order of 1 MV/cm, at which the leakage described above can matter in a film with electrodes. At 300 K the thermal energy is 26 meV and $e^{-E_b/k_BT}\simeq9\times10^{-6}$; this factor alone does not give a release time, which also needs a rate prefactor. Lattice relaxation around the trapped electron, band nonparabolicity and lateral disorder are left out and have not been sized. The value 0.80 nm is thus the decay length of this model, not a measured property of HfO$_2$. The numerical output below lists the main values with their units.

\section*{Computed values}
\begin{verbatim}
Effective mass (rough input): 0.2 electron masses
Binding energy (rough input): 0.3 eV
Film thickness: 10.0 nm
hbar^2/(2m): 0.1905 eV nm^2
L from binding energy: 0.7969 nm
Sheet strength: 0.4781 eV nm
P = 1/(2L): 0.6275 1/nm
Width 1/P: 1.5937 nm
Density fraction in |x|<L, exact: 0.8647
Solved energy on fine grid: -0.29998 eV
Fine grid spacing: 0.01 nm
L from P on fine grid: 0.7967 nm
Coarse spacing h: 0.4 nm; samples: 25
Sample at x = 0.0 nm: psi/psi(0) = 1.00000
Sample at x = 0.4 nm: psi/psi(0) = 0.60535
Sample at x = 0.8 nm: psi/psi(0) = 0.36644
Sample at x = 1.2 nm: psi/psi(0) = 0.22181
Sample at x = 1.6 nm: psi/psi(0) = 0.13426
Sample at x = 2.0 nm: psi/psi(0) = 0.08125
Sum of psi^2 over samples: 2.15664
Sum of psi^4 over samples: 1.31022
P from coarse samples: 0.70425 1/nm
Plain L from coarse samples: 0.7100 nm
Plain relative error: -10.90 %
Leading error -2u^2/3: -16.80 %
2hP: 0.56340; root t: 0.46370
Spacing-corrected L: 0.7968 nm
L from logarithmic slope: 0.7965 nm
Window deficit 1-tanh(W/L), W=5 nm: 7.10e-06
Finite sheet thickness: 0.3 nm
Finite sheet well depth: 1.799 eV
1/(2P) for finite sheet: 0.8238 nm
Finite-sheet error in L: 3.4 %
Field 0.1 MV/cm, drop over L: 7.97 meV
Field 0.1 MV/cm, change of 1/(2P): 0.066 %
Field 1 MV/cm, drop over L: 79.7 meV
Field 1 MV/cm, barrier exit: 3.0 nm
Field 1 MV/cm, tunnelling exponent: 5.02
Field 1 MV/cm, barrier factor: 6.61e-03
Thermal energy at 300 K: 25.85 meV
exp(-binding/kT) at 300 K: 9.12e-06
L for half the mass: 1.1269 nm
L for double the mass: 0.5635 nm
Modulation: contrast 0.5, period 0.5 nm
1/(2P), modulation maximum at sheet: 0.6531 nm
1/(2P), modulation minimum at sheet: 0.7726 nm
Point trap, 1/(2P) of plane density: 0.2874 nm
Point trap, ratio to true L: 0.3607
\end{verbatim}
